# Effective U and stable charge states of interstitial hydrogen in silicon: a program that tests the result

```python
"""
Result under test: interstitial hydrogen with donor level e(+/0) = Ec - 0.16 eV
and acceptor level e(0/-) = Ec - 0.60 eV has U = e(0/-) - e(+/0) = -0.44 eV.
H0 is never the ground charge state; H+ changes to H- at (e(+/0)+e(0/-))/2.

Symbols: energies in eV from the conduction edge Ec = 0; mu = Fermi level;
E_q = relaxed energy of charge state q; F_q = E_q + q*mu;
D = neutral energy at the tetrahedral site minus that at the bond centre.
"""
from itertools import product
import numpy as np
from scipy.constants import k, e
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

donor, acceptor = -0.16, -0.60      # given levels, eV
gap, T, Nc = 1.1, 300.0, 3.0e19     # eV, K, cm^-3 (round model values)
n_doped = 1.0e16                    # electron density, cm^-3
kT = k * T / e

U = acceptor - donor
crossing = 0.5 * (donor + acceptor)


def state_energies(donor_level, acceptor_level):
    """Relaxed energies by charge, with the neutral state at zero."""
    return {1: -donor_level, 0: 0.0, -1: acceptor_level}


E = state_energies(donor, acceptor)
E_swapped = state_energies(acceptor, donor)   # control case, positive U
step = 0.0005
grid = np.arange(-gap, step / 2, step)


def ground_charges(energies):
    """Charge of lowest F_q at every Fermi level of the grid."""
    charges = np.array([1, 0, -1])
    F = np.array([energies[q] + q * grid for q in charges])
    return charges[np.argmin(F, axis=0)]


# Scan of the gap: no neutral window for the given order of levels.
ground = ground_charges(E)
assert not np.any(ground == 0)
assert np.all(ground[grid < crossing - step] == 1)
assert np.all(ground[grid > crossing + step] == -1)
# With the levels exchanged, a neutral window of width |U| must appear.
neutral_width = step * np.count_nonzero(ground_charges(E_swapped) == 0)
assert abs(neutral_width - abs(U)) < 2 * step

# Closed set of hydrogen atoms with zero total charge: no Fermi level enters.
n_atoms = 6


def best_distribution(energies):
    neutral_sets = (c for c in product((1, 0, -1), repeat=n_atoms)
                    if sum(c) == 0)
    return min((sum(energies[q] for q in c), c.count(0))
               for c in neutral_sets)


pool_energy, pool_neutrals = best_distribution(E)
assert pool_neutrals == 0
assert abs(pool_energy - n_atoms * U / 2) < 1e-12
swapped_energy, swapped_neutrals = best_distribution(E_swapped)
assert swapped_neutrals == n_atoms and abs(swapped_energy) < 1e-12


# Thermal fractions from explicit states: empty, spin up, spin down, paired.
def fractions(mu):
    states = [(1, E[1]), (0, E[0]), (0, E[0]), (-1, E[-1])]
    weights = [np.exp(-(energy + q * mu) / kT) for q, energy in states]
    total = sum(weights)
    return {q: sum(w for w, s in zip(weights, states) if s[0] == q) / total
            for q in (1, 0, -1)}


for mu in (-0.9, -0.5, -0.3, -0.05):
    closed_form = 2 / (2 + np.exp((donor - mu) / kT)
                       + np.exp((mu - acceptor) / kT))
    assert abs(fractions(mu)[0] / closed_form - 1) < 1e-10

peak = minimize_scalar(lambda mu: -np.log(fractions(mu)[0]),
                       bounds=(-gap, 0.0), method="bounded",
                       options={"xatol": 1e-9})
max_neutral = 1 / (1 + np.exp(-U / (2 * kT)))
assert abs(peak.x - crossing) < 1e-5
assert abs(np.exp(-peak.fun) / max_neutral - 1) < 1e-6


# Two-site model: levels quoted at fixed site, neutral energies differ by D.
def two_site(D):
    """U from total energies and the Fermi levels of ground-state changes."""
    neutral_bc, neutral_t = 0.0, D
    plus_bc = neutral_bc - donor
    minus_t = neutral_t + acceptor
    lowest_neutral = min(neutral_bc, neutral_t)
    F = np.array([plus_bc + grid, lowest_neutral + 0 * grid, minus_t - grid])
    winner = np.argmin(F, axis=0)
    changes = grid[1:][np.diff(winner) != 0]
    return plus_bc + minus_t - 2 * lowest_neutral, changes, np.any(winner == 1)


for D in (-0.5, -0.3, -0.1, 0.0, 0.1, 0.2, 0.3, 0.5):
    U_scan, changes, has_neutral = two_site(D)
    assert abs(U_scan - (U + abs(D))) < 1e-12
    assert has_neutral == (abs(D) > abs(U))
    if not has_neutral:
        assert len(changes) == 1
        assert abs(changes[0] - (crossing + D / 2)) < 2 * step


# Electron density: Boltzmann formula against the Fermi-Dirac integral.
def density_integral(mu):
    eta = mu / kT
    value, _ = quad(lambda y: 2 * y**2 / (1 + np.exp(y**2 - eta)),
                    0, 8, epsabs=0, epsrel=1e-9)
    return Nc * 2 / np.sqrt(np.pi) * value


n_crossing = Nc * np.exp(crossing / kT)
mu_doped = kT * np.log(n_doped / Nc)
assert abs(density_integral(crossing) / n_crossing - 1) < 1e-3
# Boltzmann statistics neglects a relative term of order n/Nc.
assert abs(density_integral(mu_doped) / n_doped - 1) < 1e-3

print(f"donor level e(+/0) from Ec: {donor:.2f} eV")
print(f"acceptor level e(0/-) from Ec: {acceptor:.2f} eV")
print(f"E_+ relative to H0, electron at Ec: {E[1]:.2f} eV")
print(f"E_- relative to H0, electron from Ec: {E[-1]:.2f} eV")
print(f"U: {U:.2f} eV = {U * e:.3e} J")
print(f"crossing e(+/-) from Ec: {crossing:.2f} eV")
print(f"F_+ = F_- at crossing, relative to H0: {E[1] + crossing:.2f} eV")
print(f"neutral window with levels exchanged: {neutral_width:.2f} eV")
print(f"closed set of {n_atoms} H: lowest energy {pool_energy:.2f} eV, "
      f"neutral atoms left {pool_neutrals}")
print(f"temperature: {T:.0f} K, kT: {kT:.5f} eV")
print(f"model gap: {gap:.1f} eV, model Nc: {Nc:.1e} cm^-3")
print(f"largest equilibrium neutral fraction: {max_neutral:.2e}")
print(f"electron density at crossing: {n_crossing:.2e} cm^-3")
print(f"n-type example, electron density: {n_doped:.1e} cm^-3")
for label, mu in (("midgap", -gap / 2), ("crossing", crossing),
                  ("n-type", mu_doped)):
    f = fractions(mu)
    print(f"{label}: mu {mu:.3f} eV, F_+ {E[1] + mu:.3f} eV, "
          f"F_- {E[-1] - mu:.3f} eV")
    print(f"{label}: fractions H+ {f[1]:.3e}, H0 {f[0]:.3e}, "
          f"H- {f[-1]:.3e}")
D_example = 0.20
U_site, changes_site, _ = two_site(D_example)
print(f"site correction example, D: {D_example:.2f} eV")
print(f"  U with site correction: {U_site:.2f} eV")
print(f"  crossing with site correction: {changes_site[0]:.2f} eV")
print("all good")
```

It prints:

```
donor level e(+/0) from Ec: -0.16 eV
acceptor level e(0/-) from Ec: -0.60 eV
E_+ relative to H0, electron at Ec: 0.16 eV
E_- relative to H0, electron from Ec: -0.60 eV
U: -0.44 eV = -7.050e-20 J
crossing e(+/-) from Ec: -0.38 eV
F_+ = F_- at crossing, relative to H0: -0.22 eV
neutral window with levels exchanged: 0.44 eV
closed set of 6 H: lowest energy -1.32 eV, neutral atoms left 0
temperature: 300 K, kT: 0.02585 eV
model gap: 1.1 eV, model Nc: 3.0e+19 cm^-3
largest equilibrium neutral fraction: 2.01e-04
electron density at crossing: 1.24e+13 cm^-3
n-type example, electron density: 1.0e+16 cm^-3
midgap: mu -0.550 eV, F_+ -0.390 eV, F_- -0.050 eV
midgap: fractions H+ 1.000e+00, H0 5.615e-07, H- 1.942e-06
crossing: mu -0.380 eV, F_+ -0.220 eV, F_- -0.220 eV
crossing: fractions H+ 4.999e-01, H0 2.014e-04, H- 4.999e-01
n-type: mu -0.207 eV, F_+ -0.047 eV, F_- -0.393 eV
n-type: fractions H+ 1.537e-06, H0 4.996e-07, H- 1.000e+00
site correction example, D: 0.20 eV
  U with site correction: -0.24 eV
  crossing with site correction: -0.28 eV
all good
```
